\section*{Transition rates, bath correlations and detailed balance}

\textbf{Problem.} A system with finitely many levels is coupled weakly to a thermal bath by $V=AB$, where $A$ acts on the system and $B$ on the bath. (a) Find the probability of a transition $i\to f$ to second order in $V$. (b) Express the rate through a bath correlation function. (c) Prove the Kubo--Martin--Schwinger (KMS) relation and deduce detailed balance. (d) Find the spin-flip rates of a nucleus in contact interaction with conduction electrons. (e) Derive the relaxation time $T_1$ and the Korringa relation. (f) Evaluate the results for a model of aluminium metal.

\subsection*{Premises and conventions}

The Hamiltonian is time independent and has the form
\begin{equation}
H=H_S+H_B+V,\qquad H_S|i\rangle=E_i|i\rangle,\qquad H_B|a\rangle=\mathcal E_a|a\rangle .
\end{equation}
The labels $i,f$ denote system states, the labels $a,b$ denote bath states, and $\mathrm i$ is the imaginary unit. We write $\omega_{fi}=(E_f-E_i)/\hbar$, so that $\omega_{fi}>0$ means that the system takes energy from the bath. At temperature $T>0$, with $\beta=1/k_BT$, the thermal state of the bath, its weights and its averages are
\begin{equation}
\rho=\frac{e^{-\beta H_B}}{Z},\qquad p_a=\frac{e^{-\beta\mathcal E_a}}{Z},\qquad \langle X\rangle=\mathrm{Tr}(\rho X),
\end{equation}
where $Z=\mathrm{Tr}\,e^{-\beta H_B}$. For a real or complex time $\zeta$, a bath operator evolves as
\begin{equation}\label{heis}
X(\zeta)=e^{\mathrm iH_B\zeta/\hbar}\,X\,e^{-\mathrm iH_B\zeta/\hbar}.
\end{equation}
Since $\rho$ commutes with $H_B$ and the trace is cyclic, averages are stationary:
\begin{equation}\label{stat}
\langle X(\zeta_1)Y(\zeta_2)\rangle=\langle X(\zeta_1-\zeta_2)Y(0)\rangle .
\end{equation}

For two different system states, the matrix element $Q=\langle f|V|i\rangle$ is an operator on the bath. Because $V$ is Hermitian, the element for the reverse transition is $\langle i|V|f\rangle=Q^\dagger$. We define the forward and reverse correlation functions
\begin{equation}\label{corr}
C(\zeta)=\langle Q^\dagger(\zeta)Q(0)\rangle,\qquad C_{\rm r}(\zeta)=\langle Q(\zeta)Q^\dagger(0)\rangle .
\end{equation}
For $V=AB$ with $A$ and $B$ Hermitian, $Q=A_{fi}B$ with $A_{fi}=\langle f|A|i\rangle$, and hence
\begin{equation}\label{prod}
C(\zeta)=C_{\rm r}(\zeta)=|A_{fi}|^2\,\langle B(\zeta)B(0)\rangle .
\end{equation}
The derivation is written for $Q$, so that it also covers the sum of products in part (d). It rests on four premises.

\begin{enumerate}
\item[P1.] At $t=0$ the system is in $|i\rangle$, the bath is in $\rho$, and the two are uncorrelated.
\item[P2.] The bath average of $V$ vanishes. This is arranged by moving that average into $H_S$ before the levels $E_i$ are defined; for $V=AB$ it replaces $B$ by $B-\langle B\rangle$.
\item[P3.] The coupling is weak: transition probabilities are taken at second order in $V$, over times in which a system prepared in either $|i\rangle$ or $|f\rangle$ has a small total probability of leaving that state.
\item[P4.] The algebra is done for a bath with finitely many states, and the limit of an infinite bath is taken before the limit of long times. In that limit $C$ and $C_{\rm r}$ converge on the strip $-\hbar\beta\le\mathrm{Im}\,\zeta\le0$ to functions that are continuous there, analytic inside, and tend to zero uniformly as $|\mathrm{Re}\,\zeta|\to\infty$. On the real axis $(1+|t|)|C(t)|$ and $(1+|t|)|C_{\rm r}(t)|$ are integrable.
\end{enumerate}

\subsection*{(a) The transition probability}

In the interaction picture with respect to $H_S+H_B$, the evolution operator obeys $\mathrm i\hbar\,\dot U=V_I(t)U$ with $U(0)=1$. Integrating once and inserting $U=1$ on the right gives
\begin{equation}
U(t)=1-\frac{\mathrm i}{\hbar}\int_0^t dt_1\,V_I(t_1)+O(V^2).
\end{equation}
The system part of the free evolution supplies a phase and the bath part supplies the evolution \eqref{heis}, so $\langle f|V_I(t_1)|i\rangle=e^{\mathrm i\omega_{fi}t_1}Q(t_1)$. The unit operator does not connect $i$ with $f\ne i$. The first-order amplitude for $|i,a\rangle\to|f,b\rangle$ is therefore
\begin{equation}
c_{ba}(t)=-\frac{\mathrm i}{\hbar}\int_0^t dt_1\,e^{\mathrm i\omega_{fi}t_1}\langle b|Q(t_1)|a\rangle .
\end{equation}
By P1 the initial bath state is $|a\rangle$ with probability $p_a$. The final bath state is not observed, so we sum over $b$ and obtain $P_{i\to f}=\sum_{a,b}p_a|c_{ba}|^2$. The complex conjugate of the amplitude contains $\langle a|Q^\dagger(t_1)|b\rangle$, and the completeness relation $\sum_b|b\rangle\langle b|=1$ joins the two matrix elements:
\begin{equation}
P_{i\to f}(t)=\frac1{\hbar^2}\int_0^t dt_1\int_0^t dt_2\,e^{-\mathrm i\omega_{fi}(t_1-t_2)}\langle Q^\dagger(t_1)Q(t_2)\rangle .
\end{equation}
By \eqref{stat} the integrand is a function of $\tau=t_1-t_2$. We change variables to $\tau$ and $t_2$, with unit Jacobian. At fixed $\tau$ between $-t$ and $t$, the conditions $0\le t_2\le t$ and $0\le t_2+\tau\le t$ leave an interval of length $t-|\tau|$ for $t_2$. Thus
\begin{equation}\label{prob}
P_{i\to f}(t)=\frac1{\hbar^2}\int_{-t}^{t}d\tau\,(t-|\tau|)\,e^{-\mathrm i\omega_{fi}\tau}C(\tau).
\end{equation}

\subsection*{(b) The rate}

The weight in \eqref{prob} equals $t-\min(|\tau|,t)$. This expression vanishes for $|\tau|>t$, so the integral can be extended over the whole real axis and split into two terms:
\begin{equation}\label{split}
P_{i\to f}(t)=W(i\to f)\,t-\frac1{\hbar^2}\int_{-\infty}^{\infty}d\tau\,\min(|\tau|,t)\,e^{-\mathrm i\omega_{fi}\tau}C(\tau),
\end{equation}
where
\begin{equation}\label{rate}
W(i\to f)=\frac1{\hbar^2}\int_{-\infty}^{\infty}dt\,e^{-\mathrm i\omega_{fi}t}\,C(t).
\end{equation}
Both integrals converge by P4. Since $\min(|\tau|,t)\le|\tau|$, the second term of \eqref{split} has a bound that does not grow with time:
\begin{equation}
\bigl|P_{i\to f}(t)-W(i\to f)\,t\bigr|\le M,\qquad M=\frac1{\hbar^2}\int_{-\infty}^{\infty}d\tau\,|\tau|\,|C(\tau)| .
\end{equation}
It follows that the second-order probability divided by $t$ tends to $W(i\to f)$, which is therefore the transition rate. As the limit of a non-negative quantity it is real and non-negative. For the product coupling, \eqref{prod} gives the first required result:
\begin{equation}\label{main}
\boxed{W(i\to f)=\frac{|A_{fi}|^2}{\hbar^2}\int_{-\infty}^{\infty}dt\,e^{-\mathrm i\omega_{fi}t}\,\langle B(t)B(0)\rangle .}
\end{equation}

For a non-zero rate, the linear term dominates \eqref{split} when $Wt\gg M$. Premise P3 requires both $\Gamma_it\ll1$ and $\Gamma_ft\ll1$, where $\Gamma_j=\sum_{l\ne j}W(j\to l)$ is the total escape rate from the system state $|j\rangle$. The second-order probability thus grows linearly, with P3 satisfied, in the window
\begin{equation}\label{window}
M/W(i\to f)\ll t\ll1/\max(\Gamma_i,\Gamma_f) .
\end{equation}
Multiplying $V$ by a factor $\lambda$ leaves the lower end unchanged and multiplies the upper end by $\lambda^{-2}$. The window therefore exists for sufficiently weak coupling.

To connect \eqref{rate} with the golden rule, insert bath eigenstates in \eqref{corr}:
\begin{equation}\label{spec}
C(\zeta)=\sum_{a,b}p_a|Q_{ba}|^2\,e^{\mathrm i(\mathcal E_a-\mathcal E_b)\zeta/\hbar},\qquad Q_{ba}=\langle b|Q|a\rangle .
\end{equation}
With $\int dt\,e^{\mathrm iEt/\hbar}=2\pi\hbar\,\delta(E)$, the rate becomes
\begin{equation}\label{golden}
W(i\to f)=\frac{2\pi}{\hbar}\sum_{a,b}p_a|Q_{ba}|^2\,\delta(E_f+\mathcal E_b-E_i-\mathcal E_a),
\end{equation}
where the sum stands for its continuum limit. This is Fermi's golden rule for system and bath together, averaged over initial and summed over final bath states. The delta function says that the bath loses the energy $\hbar\omega_{fi}$ that the system gains, in agreement with the sign of the exponent in \eqref{main}.

\subsection*{(c) The KMS relation and detailed balance}

At $\zeta=t-\mathrm iy$, a term of \eqref{spec} has the modulus
\begin{equation}
Z^{-1}|Q_{ba}|^2\,e^{-(\beta-y/\hbar)\mathcal E_a}\,e^{-y\mathcal E_b/\hbar}.
\end{equation}
Neither exponential grows with energy when $0\le y\le\hbar\beta$, and this range is the strip named in P4. A shift of the time by the full width of the strip acts in \eqref{heis} as
\begin{equation}
X(t+\mathrm i\hbar\beta)=e^{-\beta H_B}X(t)\,e^{\beta H_B},
\end{equation}
which is the same as $\rho\,X(t)=X(t+\mathrm i\hbar\beta)\,\rho$. Multiply this from the right by a second bath operator $Y$, take the trace, and use its cyclic property:
\begin{equation}\label{kms}
\langle X(t)Y(0)\rangle=\mathrm{Tr}\bigl[X(t+\mathrm i\hbar\beta)\,\rho\,Y\bigr]=\langle Y(0)X(t+\mathrm i\hbar\beta)\rangle .
\end{equation}
This is the KMS relation. For $X=Y=B$ it reads
\begin{equation}
\boxed{\langle B(t)B(0)\rangle=\langle B(0)B(t+\mathrm i\hbar\beta)\rangle .}
\end{equation}
For $X=Q^\dagger$ and $Y=Q$, stationarity \eqref{stat} moves the time argument on the right of \eqref{kms} to the first operator, with the result
\begin{equation}\label{kmsC}
C(t)=C_{\rm r}(-t-\mathrm i\hbar\beta).
\end{equation}
The identity holds for every finite bath, and both arguments lie in the closed strip. By P4 it therefore holds for the infinite bath.

Insert \eqref{kmsC} in \eqref{rate} and substitute $\zeta=-t-\mathrm i\hbar\beta$. The phase factor becomes $e^{-\mathrm i\omega_{fi}t}=e^{-\beta\hbar\omega_{fi}}e^{\mathrm i\omega_{fi}\zeta}$, and the sign of $dt=-d\zeta$ is absorbed by reversing the path:
\begin{equation}\label{shift}
W(i\to f)=\frac{e^{-\beta\hbar\omega_{fi}}}{\hbar^2}\int_{-\infty-\mathrm i\hbar\beta}^{\infty-\mathrm i\hbar\beta}d\zeta\,e^{\mathrm i\omega_{fi}\zeta}\,C_{\rm r}(\zeta).
\end{equation}
Apply Cauchy's theorem to the rectangle with corners $\pm L$ and $\pm L-\mathrm i\hbar\beta$. The integrand is analytic inside and continuous on the boundary. On the two vertical sides, each of length $\hbar\beta$, the exponential is bounded by $e^{\beta\hbar|\omega_{fi}|}$ and $C_{\rm r}$ tends uniformly to zero, so these sides contribute nothing as $L\to\infty$. The path in \eqref{shift} may thus be moved to the real axis. Since $\omega_{if}=-\omega_{fi}$, the integral along that axis is $\hbar^2W(f\to i)$, by \eqref{rate} written for the reverse transition. The two rates therefore vanish together, or else
\begin{equation}\label{db}
\boxed{\frac{W(i\to f)}{W(f\to i)}=e^{-\beta(E_f-E_i)} .}
\end{equation}

The same ratio follows from \eqref{golden}. The delta function enforces $\mathcal E_a-\mathcal E_b=E_f-E_i$, so that $p_a=p_b\,e^{-\beta(E_f-E_i)}$. Together with $|Q_{ba}|=|(Q^\dagger)_{ab}|$, this turns the sum into the reverse rate multiplied by the Boltzmann factor.

To follow the populations $P_i$ beyond the window \eqref{window}, we add a Markov premise.
\begin{enumerate}
\item[P5.] Time can be divided into intervals that lie in the window. At the start of each, the state of the system is diagonal in the basis $|i\rangle$, and the bath is thermal and uncorrelated with it.
\end{enumerate}
Counting the gains and losses in one interval and dividing by its length gives
\begin{equation}\label{master}
\frac{dP_i}{dt}=\sum_{f\ne i}\bigl[W(f\to i)P_f-W(i\to f)P_i\bigr].
\end{equation}
For $P_i\propto e^{-\beta E_i}$ each bracket vanishes separately, by \eqref{db}. The Gibbs distribution at the temperature of the bath is thus stationary, with no net flow between any pair of levels. This is detailed balance.

\subsection*{(d) A nuclear spin in a metal}

\textbf{The model.} We use SI units and measure spins in units of $\hbar$. The system is a nuclear spin of quantum number $I$ and gyromagnetic ratio $\gamma_n>0$, placed at the origin in a static field $B_0>0$ along $z$. Its Zeeman energy is $-\hbar\gamma_nB_0I_z$. The bath is a gas of independent electrons with $g=2$ and with orbitals $\varphi_k$ that depend neither on the spin nor on the field:
\begin{equation}
H_B=\sum_{k,\sigma}(\varepsilon_k+\sigma\mu_BB_0)\,c^\dagger_{k\sigma}c_{k\sigma},
\end{equation}
where $\sigma=+1,-1$ stands for $\uparrow,\downarrow$. Energies are measured from the chemical potential, so that $\rho$ is the grand canonical state and the occupation of a level is $n_F(\varepsilon)=1/(e^{\beta\varepsilon}+1)$. This choice of zero does not affect the evolution of operators that conserve the electron number.

With $\psi_\sigma=\sum_k\varphi_k(0)c_{k\sigma}$, the electron spin density at the nucleus has the components
\begin{equation}
s_+=\psi_\uparrow^\dagger\psi_\downarrow,\qquad s_-=\psi_\downarrow^\dagger\psi_\uparrow,\qquad s_z=\tfrac12(\psi_\uparrow^\dagger\psi_\uparrow-\psi_\downarrow^\dagger\psi_\downarrow).
\end{equation}
The coupling is taken to be the Fermi contact interaction,
\begin{equation}\label{contact}
V_{\rm c}=\Lambda\bigl[I_zs_z+\tfrac12(I_+s_-+I_-s_+)\bigr],\qquad \Lambda=\tfrac23\mu_0\hbar^2\gamma_e\gamma_n,
\end{equation}
with $\gamma_e=2\mu_B/\hbar$ and $I_\pm=I_x\pm\mathrm iI_y$. For the infinite bath we take the local density of states per spin to be
\begin{equation}
N(\varepsilon)=\sum_k|\varphi_k(0)|^2\,\delta(\varepsilon-\varepsilon_k)=N_0\,\kappa(\varepsilon/D).
\end{equation}
The shape function $\kappa$ is infinitely differentiable, vanishes outside a finite interval, and satisfies $0\le\kappa\le1$ and $\kappa(0)=1$. In the field the two spin directions have the densities $N_\sigma(\varepsilon)=N(\varepsilon-\sigma\mu_BB_0)$. The model is completed by the wide-band limit $D\to\infty$ at fixed $N_0$, $T$ and $B_0$, taken after the long-time limit. Because $\kappa\le1$, dominated convergence allows this limit to be taken under each energy integral whose remaining factor is integrable. The dimensionless coupling is $J=\Lambda N_0$.

\textbf{Two properties of the Fermi function.} For real $\Delta\ne0$,
\begin{align}
\int_{-\infty}^{\infty}d\varepsilon\,[n_F(\varepsilon-\Delta)-n_F(\varepsilon)]&=\Delta,\label{fa}\\
n_F(\varepsilon)[1-n_F(\varepsilon-\Delta)]&=\frac{n_F(\varepsilon-\Delta)-n_F(\varepsilon)}{e^{\beta\Delta}-1}.\label{fb}
\end{align}
The integral in \eqref{fa} vanishes at $\Delta=0$, and its derivative with respect to $\Delta$ is $n_F(-\infty)-n_F(\infty)=1$. In \eqref{fb} both sides equal $e^{\beta(\varepsilon-\Delta)}$ divided by $(e^{\beta\varepsilon}+1)(e^{\beta(\varepsilon-\Delta)}+1)$.

\textbf{The mean coupling.} The averages $\langle s_\pm\rangle$ vanish because $\rho$ conserves the number of electrons of each spin. For the longitudinal component, \eqref{fa} with $\Delta=2\mu_BB_0$ gives
\begin{equation}
\langle s_z\rangle=\frac12\int d\varepsilon\,N(\varepsilon)\,[n_F(\varepsilon+\mu_BB_0)-n_F(\varepsilon-\mu_BB_0)]\to-N_0\mu_BB_0 .
\end{equation}
Following P2, we move $\Lambda I_z\langle s_z\rangle$ into $H_S$ and set $V=V_{\rm c}-\Lambda I_z\langle s_z\rangle$. The state with $I_z=m$ then has the energy $E_m=-\hbar\omega_0m$, where
\begin{equation}\label{knight}
\omega_0=\gamma_nB_0(1+K),\qquad K=\frac{J\gamma_e}{2\gamma_n}.
\end{equation}
The relative frequency shift $K$ is the Knight shift.

\textbf{The correlation function.} The longitudinal part of $V$ is diagonal in $m$, and the transverse part changes $m$ by one. In the transition $m\to m-1$ the nucleus absorbs the energy $\hbar\omega_0$. The matrix element $r_m$ of $I_-$ gives
\begin{equation}
Q=\tfrac12\Lambda r_ms_+,\qquad r_m^2=I(I+1)-m(m-1),
\end{equation}
so that $C(\zeta)=\tfrac14\Lambda^2r_m^2G(\zeta)$ with $G(\zeta)=\langle s_-(\zeta)s_+(0)\rangle$. The two spin directions are statistically independent, and moving $\psi_\downarrow$ past the pair of spin-up operators produces no sign. Hence
\begin{equation}
G(\zeta)=\langle\psi_\downarrow^\dagger(\zeta)\psi_\downarrow(0)\rangle\,\langle\psi_\uparrow(\zeta)\psi_\uparrow^\dagger(0)\rangle .
\end{equation}
For a level of energy $\varepsilon$ we have $c(\zeta)=e^{-\mathrm i\varepsilon\zeta/\hbar}c$, $\langle c^\dagger c\rangle=n_F$ and $\langle cc^\dagger\rangle=1-n_F$, while averages between different levels vanish. Therefore
\begin{equation}\label{G}
G(\zeta)=\int d\varepsilon\,N_\downarrow(\varepsilon)n_F(\varepsilon)e^{\mathrm i\varepsilon\zeta/\hbar}\int d\varepsilon'\,N_\uparrow(\varepsilon')[1-n_F(\varepsilon')]e^{-\mathrm i\varepsilon'\zeta/\hbar}.
\end{equation}
The reverse function has $\uparrow$ and $\downarrow$ interchanged. At finite $D$ each factor is the Fourier transform of a smooth function that vanishes outside a finite interval. It is therefore analytic for all $\zeta$, and repeated integration by parts shows that it decays faster than any power of $\mathrm{Re}\,\zeta$, uniformly in the strip. The model thus has the analyticity and decay required in P4.

\textbf{The rates.} Write $W(m\to m-1)=r_m^2w_{\rm a}$ for absorption by the nucleus and $W(m-1\to m)=r_m^2w_{\rm e}$ for emission. When \eqref{G} is inserted in \eqref{rate}, the time integral gives $2\pi\hbar\,\delta(\varepsilon-\varepsilon'-\hbar\omega_0)$, which removes the integral over $\varepsilon'$:
\begin{equation}\label{wint}
w_{\rm a}=\frac{\pi\Lambda^2}{2\hbar}\int d\varepsilon\,N_\downarrow(\varepsilon)N_\uparrow(\varepsilon-\hbar\omega_0)\,n_F(\varepsilon)[1-n_F(\varepsilon-\hbar\omega_0)].
\end{equation}
The rate $w_{\rm e}$ follows by interchanging the spins and replacing $\omega_0$ by $-\omega_0$. In the wide-band limit both densities become $N_0$. Equations \eqref{fb} and \eqref{fa} with $\Delta=\pm\hbar\omega_0$ then give
\begin{equation}\label{w}
w_{\rm a}=\frac{\pi J^2}{2}\,\frac{\omega_0}{e^x-1},\qquad w_{\rm e}=\frac{\pi J^2}{2}\,\frac{\omega_0}{1-e^{-x}},\qquad x=\beta\hbar\omega_0 .
\end{equation}
These separately calculated rates have the ratio $w_{\rm a}/w_{\rm e}=e^{-x}$, as \eqref{db} requires.

\textbf{Check in the time domain.} Inside the strip the wide-band limit of \eqref{G} exists. Its two factors become equal, because $1-n_F(-\varepsilon)=n_F(\varepsilon)$. With $u=e^{\beta\varepsilon}$ and $q=\mathrm i\zeta/\hbar\beta$, for which $0<\mathrm{Re}\,q<1$, each reduces to Euler's integral:
\begin{equation}
N_0\int d\varepsilon\,n_F(\varepsilon)e^{\mathrm i\varepsilon\zeta/\hbar}=\frac{N_0}{\beta}\int_0^\infty\frac{u^{q-1}\,du}{1+u}=\frac{\pi N_0}{\beta\sin\pi q}.
\end{equation}
Squaring and using $\sin\mathrm iv=\mathrm i\sinh v$, we find for both the forward and the reverse function
\begin{equation}\label{sinh}
G_\infty(\zeta)=-\frac{(\pi N_0/\beta)^2}{\sinh^2(\pi\zeta/\hbar\beta)}.
\end{equation}
This function is unchanged by $\zeta\to-\zeta-\mathrm i\hbar\beta$, which is the KMS relation \eqref{kmsC}. At large $|t|$, with $t=\mathrm{Re}\,\zeta$, it decays as $e^{-|t|/\tau_T}$ with the thermal correlation time
\begin{equation}\label{tau}
\tau_T=\frac{\hbar}{2\pi k_BT}.
\end{equation}
On the line $\zeta=t-\mathrm i\hbar\beta/2$, the factor $-1/\sinh^2(\pi\zeta/\hbar\beta)$ becomes $1/\cosh^2(\pi t/\hbar\beta)$. The standard integral $\int_{-\infty}^{\infty}dv\,e^{-\mathrm ikv}/\cosh^2v=\pi k/\sinh(\pi k/2)$, with $k=x/\pi$, gives along this line
\begin{equation}
\int d\zeta\,e^{-\mathrm i\omega_0\zeta}G_\infty(\zeta)=\frac{\pi\hbar^2N_0^2\,\omega_0\,e^{-x/2}}{\sinh(x/2)}=\frac{2\pi\hbar^2N_0^2\,\omega_0}{e^x-1}.
\end{equation}
Multiplication by $\Lambda^2/4\hbar^2$ reproduces $w_{\rm a}$ in \eqref{w}.

\subsection*{(e) The relaxation time and the Korringa relation}

Let a bar denote an average over the nuclear populations, as in $\overline m=\sum_mmP_m$. From level $m$, emission raises $m$ by one at the rate $r_{m+1}^2w_{\rm e}$, and absorption lowers it by one at the rate $r_m^2w_{\rm a}$. The ends of the ladder need no separate treatment, since $r_{I+1}=r_{-I}=0$. With $r_{m+1}^2=I(I+1)-m(m+1)$, the rate equations \eqref{master} give
\begin{align}
\frac{d\overline m}{dt}&=\sum_mP_m\,(r_{m+1}^2w_{\rm e}-r_m^2w_{\rm a})\nonumber\\
&=(w_{\rm e}-w_{\rm a})\bigl[I(I+1)-\overline{m^2}\bigr]-(w_{\rm e}+w_{\rm a})\,\overline m .\label{drift}
\end{align}
We define $T_1$ by the coefficient of $\overline m$ and insert \eqref{w}:
\begin{equation}\label{T1}
\frac1{T_1}=w_{\rm e}+w_{\rm a}=\frac{\pi J^2k_BT}{\hbar}\,\frac x2\coth\frac x2 .
\end{equation}
Detailed balance fixes the other coefficient as $w_{\rm e}-w_{\rm a}=T_1^{-1}\tanh(x/2)$. The Gibbs populations make the right side of \eqref{drift} vanish. Subtracting that equation, and denoting deviations from the Gibbs averages by $\delta$, leaves
\begin{equation}
\frac{d\,\delta\overline m}{dt}=-\frac1{T_1}\Bigl[\delta\overline m+\tanh\frac x2\;\delta\overline{m^2}\Bigr].
\end{equation}
For $I=1/2$ we have $m^2=1/4$ in both states, so the second term vanishes and $\delta\overline m\propto e^{-t/T_1}$ at every $x$. For larger $I$ the coefficient of the second term is of first order in $x$, and the same exponential law holds at zeroth order in $x$.

Since $(x/2)\coth(x/2)=1+x^2/12+O(x^4)$, the limit $\hbar\omega_0\ll k_BT$ of \eqref{T1} is a rate proportional to the temperature and independent of the field. Eliminating $J$ by means of \eqref{knight} gives the Korringa law and the Korringa relation:
\begin{equation}\label{korr}
\boxed{\frac1{T_1}=\frac{\pi J^2k_BT}{\hbar},\qquad K^2T_1T=\frac{\hbar}{4\pi k_B}\Bigl(\frac{\gamma_e}{\gamma_n}\Bigr)^2 .}
\end{equation}
They hold under P1--P5 for independent electrons with contact coupling, in the wide-band limit and at leading order in $x$. The second relation contains neither $N_0$ nor $I$.

\subsection*{(f) Numerical illustration: a model of aluminium metal}

We represent the metal by a free-electron gas of assumed density $n_e=180\ \mathrm{nm^{-3}}$. The nucleus has the assumed spin $I=2.5$ and the assumed gyromagnetic ratio $\gamma_n/2\pi=11\ \mathrm{MHz/T}$. The probability density of a Fermi-level electron at the nucleus is taken to exceed its volume average by an assumed factor $\xi=150$. The results below belong to this model. The conditions are $T=1\ \mathrm K$ and $B_0=5\ \mathrm T$.

Filling a Fermi sphere with both spins gives $n_e=k_F^3/3\pi^2$, and the Fermi energy above the band bottom is $E_F=\hbar^2k_F^2/2m_e=11.6\ \mathrm{eV}$. The density of states per spin and per volume is half of $dn_e/dE_F$:
\begin{equation}
\nu_F=\frac{m_ek_F}{2\pi^2\hbar^2}=11.6\ \mathrm{eV^{-1}\,nm^{-3}}.
\end{equation}
With $N_0=\xi\nu_F$, equations \eqref{contact} and \eqref{knight} give
\begin{equation}
J=1.23 \times 10^{-6},\qquad K=0.157\,\%,\qquad \frac{\omega_0}{2\pi}=55.09\ \mathrm{MHz}.
\end{equation}
The ratio of the level spacing to the thermal energy is $x=0.00264$, which is small compared with one. The rates \eqref{w} and their ratio are
\begin{equation}
w_{\rm a}=0.31142\ \mathrm{s^{-1}},\qquad w_{\rm e}=0.31224\ \mathrm{s^{-1}},\qquad \frac{w_{\rm a}}{w_{\rm e}}=e^{-x}=0.9974.
\end{equation}
The five transitions of the ladder have $r_m^2=5,8,9,8,5$. The shortest-lived level is thus $m=-1/2$, with the lifetime $1/(9w_{\rm e}+8w_{\rm a})=0.189\ \mathrm s$. The bath correlations decay with the time \eqref{tau}, $\tau_T=1.22\ \mathrm{ps}$, which is shorter by more than ten orders of magnitude.

Equation \eqref{T1} gives the relaxation time and the Korringa product of the model:
\begin{equation}
T_1=1.60\ \mathrm s,\qquad K^2T_1T=3.94 \times 10^{-6}\ \mathrm{s\,K}.
\end{equation}
The product differs from the right side of the second relation in \eqref{korr} by the relative amount $x^2/12=5.8 \times 10^{-7}$. Diagonalising the rate equations \eqref{master} for the six levels gives a smallest non-zero decay constant of $1.00001/T_1$, so the slowest deviation from the Gibbs populations decays with the time constant $1.60\ \mathrm s$.